# Two derivations of the wurtzite valence splittings, with AlN as example, part 1

(Sections cited here and not found follow in the second part.)

## First derivation: symmetry and a two-by-two block

Take a wurtzite crystal in which the crystal field is −200 meV and the spin-orbit splitting is 20 meV, values in the rough regime of AlN. Its three valence levels at the zone centre, counted from the top, are then separated by 193.76 meV and 13.76 meV. The top level couples to light polarised along the hexagonal axis about 965 times more strongly than to light polarised across it. Reverse the sign of the crystal field, keeping its size and the spin-orbit splitting fixed, and the separations of the two lower levels from the top one become 12.87 meV and 207.13 meV, while the top level no longer couples to axial light at all. None of these separations is 200 or 20 meV, and a change of sign does more than turn the level diagram upside down. Both facts follow from one quadratic equation, which is derived here in two ways.

### States, operators and conventions

The hexagonal axis \(c\) is the \(z\) axis. The valence states at the zone centre are taken to transform like the orbitals \(p_x,p_y,p_z\), each with spin up or down, which gives six states. Other bands are not treated explicitly; they enter through the values of the parameters. Energies are electron energies, so the valence-band top is the highest level, and that is where holes collect.

The orbital angular momentum \(\mathbf L\) is measured in units of \(\hbar\), and \(\boldsymbol\sigma\) denotes the Pauli matrices, so the spin is \(\boldsymbol\sigma/2\). The eigenstates of \(L_z\) are

\[
|{\pm1}\rangle=\mp\frac{p_x\pm i p_y}{\sqrt2},\qquad |0\rangle=p_z .
\]

A product state is written \(|m,s\rangle\), with \(s=\uparrow,\downarrow\). Its total angular momentum along \(z\) is \(J_z=m\pm\tfrac12\).

### What symmetry allows

Three symmetries restrict the Hamiltonian \(H\).

The first is the rotation by \(60^\circ\) about \(c\). In the crystal it is accompanied by a shift of half a lattice period along \(c\); the transformation law assumed for the six states already includes the effect of that shift. The rotation multiplies a state by \(e^{-i\pi J_z/3}\). A matrix element of \(H\) between states with \(J_z\) and \(J_z'\) can therefore be non-zero only if \(J_z-J_z'\) is a multiple of 6. The available values run from \(-\tfrac32\) to \(\tfrac32\) and differ by at most 3, so \(H\) conserves \(J_z\).

The second and third are the mirror \(M\) that sends \(y\) to \(-y\), and time reversal \(T\). On the orbitals the mirror gives

\[
M|{\pm1}\rangle=-|{\mp1}\rangle,\qquad M|0\rangle=|0\rangle .
\]

A mirror is an inversion followed by a rotation by \(180^\circ\) about the normal of the mirror plane. Inversion leaves spin alone, and the rotation about \(y\) acts on spin as \(-i\sigma_y\), so \(\uparrow\,\to\,\downarrow\) and \(\downarrow\,\to\,-\uparrow\). Time reversal takes the complex conjugate of the orbital, which again sends \(|{\pm1}\rangle\) to \(-|{\mp1}\rangle\) and keeps \(|0\rangle\). With the usual phase choice it acts on the two spin states in the same way as the mirror.

Thus \(M\) and \(T\) have the same effect on each of the six basis states. The difference is that \(T\) also conjugates the coefficients. The product \(M^{-1}T\) leaves every basis state unchanged and conjugates all coefficients. Since \(H\) commutes with this product, its matrix elements \(h_{ij}\) obey \(h_{ij}^*=h_{ij}\): the matrix of \(H\) is real in the basis \(|m,s\rangle\).

The state \(|1,\uparrow\rangle\) is alone in having \(J_z=\tfrac32\). It contributes one real energy \(a\). The two states with \(J_z=\tfrac12\), in the order \(|1,\downarrow\rangle,|0,\uparrow\rangle\), contribute

\[
\begin{pmatrix} b&g\\ g&e\end{pmatrix},\qquad a,b,e,g\ \text{real}.
\]

Time reversal carries these blocks over to \(J_z=-\tfrac32\) and \(J_z=-\tfrac12\), with the same eigenvalues. Every level is therefore at least twofold degenerate, and four real numbers fix the whole Hamiltonian.

Four numbers correspond to four independent operators. A convenient set is \(1\), \(L_z^2\), \(L_z\sigma_z\) and \(L_x\sigma_x+L_y\sigma_y\). Dropping the constant by a choice of the zero of energy gives

\[
H=\Delta_1L_z^2+\Delta_2L_z\sigma_z+\Delta_3\,(L_x\sigma_x+L_y\sigma_y).
\tag{1}
\]

The first term separates \(p_x,p_y\) from \(p_z\). The other two are the parts of the spin-orbit coupling along and across the axis.

To see that nothing is missing, find the matrix elements. The first two operators give \(a=\Delta_1+\Delta_2\) for \(|1,\uparrow\rangle\), \(b=\Delta_1-\Delta_2\) for \(|1,\downarrow\rangle\), and \(e=0\) for \(|0,\uparrow\rangle\). For the third, define \(L_\pm=L_x\pm iL_y\) and \(\sigma_\pm=(\sigma_x\pm i\sigma_y)/2\). Multiplying out,

\[
L_+\sigma_-+L_-\sigma_+
=\tfrac12\left[(L_x+iL_y)(\sigma_x-i\sigma_y)+(L_x-iL_y)(\sigma_x+i\sigma_y)\right]
=L_x\sigma_x+L_y\sigma_y ,
\]

because the mixed products cancel. Now \(L_+|0\rangle=\sqrt2\,|1\rangle\), \(\sigma_-|\uparrow\rangle=|\downarrow\rangle\) and \(\sigma_+|\uparrow\rangle=0\). The operator therefore turns \(|0,\uparrow\rangle\) into \(\sqrt2\,|1,\downarrow\rangle\), and \(g=\sqrt2\,\Delta_3\). Together with the constant, the three parameters can reproduce any values of \(a,b,e,g\).

### The levels

The state \(|1,\uparrow\rangle\) and its time-reversed partner form the doublet called \(\Gamma_9\), with energy

\[
E_9=\Delta_1+\Delta_2 .
\tag{2}
\]

The two doublets with \(J_z=\pm\tfrac12\) are called \(\Gamma_7\). Their block is

\[
\begin{pmatrix}\Delta_1-\Delta_2&\sqrt2\,\Delta_3\\ \sqrt2\,\Delta_3&0\end{pmatrix}.
\tag{3}
\]

Setting the determinant of this matrix minus \(E\) to zero gives

\[
(\Delta_1-\Delta_2-E)(-E)-2\Delta_3^2=0
\quad\Longrightarrow\quad
E^2-(\Delta_1-\Delta_2)E-2\Delta_3^2=0,
\tag{4}
\]

and hence

\[
E_\pm=\frac{\Delta_1-\Delta_2}{2}\pm\sqrt{\left(\frac{\Delta_1-\Delta_2}{2}\right)^2+2\Delta_3^2}.
\tag{5}
\]

The upper level \(E_+\) is called \(\Gamma_{7+}\) and the lower one \(\Gamma_{7-}\). The letters A, B and C number the three doublets from the top down, whatever their symmetry.

### The quasi-cubic step

Symmetry alone leaves \(\Delta_2\) and \(\Delta_3\) independent. Hopfield's quasi-cubic model assumes that the spin-orbit coupling is as isotropic as in an atom or a cubic crystal, and that the hexagonal structure enters through the crystal field alone:

\[
\Delta_1=\Delta_{\rm cr},\qquad \Delta_2=\Delta_3=\delta .
\]

The spin-orbit part is then \(\delta\,\mathbf L\cdot\boldsymbol\sigma\). With \(\mathbf J=\mathbf L+\boldsymbol\sigma/2\), squaring gives

\[
\mathbf L\cdot\boldsymbol\sigma=j(j+1)-l(l+1)-\tfrac34=j(j+1)-\tfrac{11}{4},
\]

where \(l=1\). This equals \(1\) for \(j=\tfrac32\) and \(-2\) for \(j=\tfrac12\). Without a crystal field the levels are \(\delta\) (four states) and \(-2\delta\) (two states), separated by \(3\delta\). This separation is the spin-orbit splitting \(\Delta_{\rm so}\), so \(\delta=\Delta_{\rm so}/3\).

Let \(d_\pm=E_9-E_\pm\), which is positive when \(\Gamma_9\) lies above the \(\Gamma_7\) level in question. From (2) and (5),

\[
d_\pm=\Delta_{\rm cr}+\delta-\frac{\Delta_{\rm cr}-\delta}{2}\mp R
=\frac{\Delta_{\rm cr}+3\delta}{2}\mp R,
\qquad
R=\tfrac12\sqrt{(\Delta_{\rm cr}-\delta)^2+8\delta^2}.
\]

Under the root,

\[
(\Delta_{\rm cr}-\delta)^2+8\delta^2
=\Delta_{\rm cr}^2-2\Delta_{\rm cr}\delta+9\delta^2
=\Delta_{\rm cr}^2-\tfrac23\Delta_{\rm cr}\Delta_{\rm so}+\Delta_{\rm so}^2 .
\]

Writing \(-\tfrac23=2-\tfrac83\) completes the square of the sum, and the result is

\[
\boxed{\;E_9-E_\pm=\tfrac12\left\{\Delta_{\rm so}+\Delta_{\rm cr}\mp\sqrt{(\Delta_{\rm so}+\Delta_{\rm cr})^2-\tfrac83\Delta_{\rm so}\Delta_{\rm cr}}\right\}\;}
\tag{6}
\]

### Which level is on top

The sum and product of the two splittings are

\[
d_++d_-=\Delta_{\rm so}+\Delta_{\rm cr},\qquad d_+d_-=\tfrac23\,\Delta_{\rm so}\Delta_{\rm cr}.
\tag{7}
\]

Let \(\Delta_{\rm so}>0\). If \(\Delta_{\rm cr}>0\), the product and the sum are both positive, so both splittings are positive: \(\Gamma_9\) is on top. If \(\Delta_{\rm cr}<0\), the product is negative, so one \(\Gamma_7\) level lies above \(\Gamma_9\) and the other below. The order is then \(\Gamma_{7+},\Gamma_9,\Gamma_{7-}\).

### How much of the top level is \(p_z\)

Write the \(\Gamma_{7+}\) state as \(\alpha|1,\downarrow\rangle+\beta|0,\uparrow\rangle\), with real coefficients and \(\alpha^2+\beta^2=1\). The second row of (3) gives \(\sqrt2\,\delta\,\alpha=E_+\beta\). The weight of \(p_z\) is therefore

\[
w=\beta^2=\frac{2\delta^2}{2\delta^2+E_+^2}.
\]

By (4) the product of the roots is \(E_+E_-=-2\delta^2\). Replacing \(2\delta^2\) by \(-E_+E_-\) and cancelling \(E_+\),

\[
w=\frac{-E_-}{E_+-E_-}
=\frac12\left\{1-\frac{\Delta_{\rm cr}-\delta}{\sqrt{(\Delta_{\rm cr}-\delta)^2+8\delta^2}}\right\}.
\tag{8}
\]

With \(u=\Delta_{\rm cr}-\delta\), the fraction \(u/\sqrt{u^2+8\delta^2}\) has the derivative \(8\delta^2/(u^2+8\delta^2)^{3/2}\), which is positive. So \(w\) falls steadily as the crystal field rises. At \(\Delta_{\rm cr}=0\) and \(\delta>0\) the fraction is \(-\tfrac13\), and \(w=\tfrac23\). Within this model a negative crystal field therefore puts on top a level whose \(p_z\) weight exceeds two thirds, and the weight tends to 1 as \(|\Delta_{\rm cr}|/\Delta_{\rm so}\) grows. The top level is purely \(z\)-polarised when the spin-orbit coupling vanishes.

The condition \(\Delta_{\rm so}>0\) matters. For \(\delta<0\) the fraction at zero field is \(+\tfrac13\), and \(w\) starts from \(\tfrac13\). With \(\Delta_{\rm cr}=-1\) meV and \(\Delta_{\rm so}=-20\) meV the top level has a \(p_z\) weight of 0.356, although the crystal field is negative.

### From weight to polarisation

Let the conduction band be \(s\)-like, with orbital \(S\), and let the momentum matrix elements be \(\langle S|\hat p_i|p_j\rangle=P\delta_{ij}\) with the same \(P\) for all three axes. Light does not turn the spin in this approximation. For light along \(z\), the \(\Gamma_{7+}\) state connects to \(S\uparrow\) with squared amplitude \(P^2\beta^2\). For light along \(x\) it connects to \(S\downarrow\) through the \(p_x\) part of \(|1\rangle\), which has squared amplitude \(\tfrac12\). In units of \(P^2\),

\[
I_z=w,\qquad I_x=I_y=\frac{1-w}{2}.
\tag{9}
\]

The time-reversed partner has the same strengths. A \(\Gamma_9\) state contains no \(p_z\), so it has \(I_z=0\) and \(I_x=I_y=\tfrac12\).

### The numbers

For \(\Delta_{\rm cr}=-200\) meV and \(\Delta_{\rm so}=20\) meV, \(\delta=6.667\) meV. In meV,

\[
E_9=-200+6.67=-193.33,\qquad
E_\pm=-103.33\pm\sqrt{103.33^2+2(6.667)^2}=-103.33\pm103.76 .
\]

Hence \(E_+=0.43\) and \(E_-=-207.10\). The splittings are \(0.43+193.33=193.76\) meV between A and B, and \(207.10-193.33=13.76\) meV between B and C when unrounded levels are used. The weight is \(w=\tfrac12(1+103.33/103.76)=0.998\), so \(I_x\) is about 0.001 and the ratio \(I_z/I_x\) is 965.

That ratio is sensitive to the spin-orbit splitting. For negative \(u\) with \(|u|\gg\delta\), as here, expanding (8) gives \(1-w\approx2\delta^2/u^2\), and hence \(I_z/I_x\approx u^2/\delta^2\). Halving \(\Delta_{\rm so}\) at fixed \(\Delta_{\rm cr}\) would roughly quadruple it. It should be read as "of order a thousand".

## Second derivation: a crystal field acting on spin-orbit multiplets

The symbols carried over are these. \(\Delta_{\rm cr}\) is the crystal field, \(\Delta_{\rm so}=3\delta\) the spin-orbit splitting, and the quasi-cubic Hamiltonian is \(H=\Delta_{\rm cr}L_z^2+\delta\,\mathbf L\cdot\boldsymbol\sigma\). The first derivation gave a doublet \(\Gamma_9\) at \(E_9=\Delta_{\rm cr}+\delta\) and two doublets \(\Gamma_{7\pm}\) at \(E_\pm\), with the splittings \(d_\pm=E_9-E_\pm\) of equation (6). The \(p_z\) weight of \(\Gamma_{7+}\) is \(w\), and light along \(z\) and \(x\) couples to it with strengths \(w\) and \((1-w)/2\). In the example \(\Delta_{\rm cr}=-200\) meV and \(\Delta_{\rm so}=20\) meV.

The second route starts from the spin-orbit multiplets and adds the crystal field as a push on a single orbital. It diagonalises no matrix.

### The crystal field as a projector

The operator \(L_z^2\) gives 1 on \(p_x,p_y\) and 0 on \(p_z\). If \(Q\) is the projector on \(p_z\), for either spin, then \(L_z^2=1-Q\), and

\[
H=\Delta_{\rm cr}+\delta\,\mathbf L\cdot\boldsymbol\sigma+VQ,\qquad V=-\Delta_{\rm cr}.
\tag{10}
\]

A negative crystal field means \(V>0\): the \(p_z\) orbital is raised above the other two. Measure energy from \(\Delta_{\rm cr}\) by writing \(\varepsilon=E-\Delta_{\rm cr}\).

Since \(\mathbf L\cdot\boldsymbol\sigma\) has the eigenvalues \(1\) and \(-2\), the projectors on its two multiplets are

\[
P_{3/2}=\frac{\mathbf L\cdot\boldsymbol\sigma+2}{3},\qquad
P_{1/2}=\frac{1-\mathbf L\cdot\boldsymbol\sigma}{3}.
\]

Each gives 1 on its own multiplet and 0 on the other. In the real orbital \(p_z\), every component of \(\mathbf L\) has zero expectation value, because \(L_k\) is a purely imaginary antisymmetric matrix in the basis \(p_x,p_y,p_z\). So \(\mathbf L\cdot\boldsymbol\sigma\) has no matrix elements between the two spin states of \(p_z\), and

\[
\langle p_z,s|P_{3/2}|p_z,s'\rangle=\tfrac23\,\delta_{ss'},\qquad
\langle p_z,s|P_{1/2}|p_z,s'\rangle=\tfrac13\,\delta_{ss'}.
\tag{11}
\]

The \(p_z\) orbital is two thirds \(j=\tfrac32\) and one third \(j=\tfrac12\). These two fractions carry all the geometry of the problem.

The first derivation has given the splittings, the order of the levels and their polarisation; the second has so far recast the crystal field as a push on \(p_z\), which is two thirds \(j=\tfrac32\) and one third \(j=\tfrac12\). It remains to obtain the levels from these fractions, to compare what the two derivations assume, and to set the model beside real AlN.

Numbers in the example were calculated in double precision.
